# Bias ramp for a fused-silica wafer charged by ions: test program

```python
"""Bias ramp that holds the surface of an insulating wafer at constant potential.

Result under test: dVb/dt = -J*(1+g)*(d/k + h)/eps0, which is near -150 V/us
for 0.5 mm fused silica at J = 1 mA/cm2 with g = 0 and h = 0.
Vb: electrode potential; J: ion current density; g: secondary electron yield;
d, k: wafer thickness and relative permittivity; h: gap under the wafer.
The plasma potential is zero and the wafer surface sits at -U.
For another ramp, if the current through the sheath stayed at J, the surface
would drift at (J + C*dVb/dt)/(C + Cs), where C = k*eps0/d and Cs = eps0/(3*s)
for a collisionless ion sheath of thickness s. As a real sheath thins, plasma
electrons follow its edge and lower that current, so a ramp 1% slow gives a
drift near 5.7 V in 5 us, not the 7.2 V of this formula.
Internal values are in SI units, except Te in eV and pressure_mtorr in mTorr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

eps0, e, me = const.epsilon_0, const.e, const.m_e

# Inputs: the stated problem, then rough typical process values
J = 10.0                       # A/m2, equal to 1 mA/cm2
d = 0.5e-3
k = 3.8
U0 = 100.0                     # sheath voltage, V
Te = 3.0                       # electron temperature, eV
M = 14.007 * const.atomic_mass  # N+ ion
window = 5e-6
radius = 0.100
gap_example = 10e-6
yield_example = 0.1
resistivity = 1e14             # ohm m, rough room-temperature value
breakdown = 5e8                # V/m, rough thin-film value; bulk silica fails near 5e7
pressure_mtorr = 10.0
gas_temperature = 300.0
cross_section = 5e-19          # m2, rough ion-neutral value


def ramp(gap=0.0, emission=0.0, permittivity=k):
    return -J * (1 + emission) * (d / permittivity + gap) / eps0


def sheath_thickness(U):
    return np.sqrt(4 * eps0 / (9 * J) * np.sqrt(2 * e / M)) * U**0.75


C = k * eps0 / d
s = sheath_thickness(U0)
Ew = 4 * U0 / (3 * s)
Cs = eps0 / (3 * s)
transit = 3 * s / np.sqrt(2 * e * U0 / M)


# Sheath from ion continuity, energy conservation and Poisson's equation.
# Ions start from rest and electrons are left out, so the sheath comes out too
# thin, by tens of per cent for these inputs.
def field_quadrature(U):
    # substitution potential = U*y**2 removes the endpoint singularity
    def charge_integrand(y):
        speed = np.sqrt(2 * e * U * y**2 / M)
        return J / speed * 2 * U * y
    return np.sqrt(2 / eps0 * quad(charge_integrand, 0, 1)[0])


def thickness_integrand(y):
    potential = U0 * y**4
    return 4 * U0 * y**3 / field_quadrature(potential)


def transit_integrand(y):
    return thickness_integrand(y) / np.sqrt(2 * e * U0 * y**4 / M)


s_numeric = quad(thickness_integrand, 0, 1)[0]
# epsabs=0 because quad's default absolute tolerance is too coarse here
transit_numeric = quad(transit_integrand, 0, 1, epsabs=0, epsrel=1e-8)[0]
dU = 0.1
Cs_numeric = eps0 * (field_quadrature(U0 + dU)
                     - field_quadrature(U0 - dU)) / (2 * dU)
assert abs(s_numeric / s - 1) < 1e-6
assert abs(field_quadrature(U0) / Ew - 1) < 1e-6
assert abs(transit_numeric / transit - 1) < 1e-6
assert abs(Cs_numeric / Cs - 1) < 1e-4


# Finite-volume Poisson solution from the electrode to the plasma edge
def surface_potential(bias, surface_charge, gap):
    n_gap, n_wafer, n_sheath = (10 if gap > 0 else 0), 50, 400
    widths = np.concatenate([np.full(n_gap, gap / max(n_gap, 1)),
                             np.full(n_wafer, d / n_wafer),
                             np.full(n_sheath, s / n_sheath)])
    permittivity = np.concatenate([np.full(n_gap, eps0),
                                   np.full(n_wafer, k * eps0),
                                   np.full(n_sheath, eps0)])
    coupling = permittivity / widths
    surface = n_gap + n_wafer
    charge = np.zeros(len(widths) + 1)
    # ion charge between the plasma edge and each cell boundary
    step = s / n_sheath
    distance = s - step * np.arange(n_sheath)
    outer = np.maximum(distance - step / 2, 0)
    inner = np.minimum(distance + step / 2, s)
    enclosed_in = eps0 * Ew * (inner / s)**(1 / 3)
    enclosed_out = eps0 * Ew * (outer / s)**(1 / 3)
    charge[surface:surface + n_sheath] = enclosed_in - enclosed_out
    charge[surface] += surface_charge
    rhs = charge[1:-1].copy()
    rhs[0] += coupling[0] * bias
    bands = np.zeros((3, len(rhs)))
    bands[0, 1:] = -coupling[1:-1]
    bands[1] = coupling[:-1] + coupling[1:]
    bands[2, :-1] = -coupling[1:-1]
    return solve_banded((1, 1), bands, rhs)[surface - 1]


largest_change = 0.0
for gap, emission in [(0, 0), (gap_example, 0), (0, yield_example),
                      (gap_example, yield_example)]:
    # start with no field in the wafer
    start = surface_potential(-U0, -eps0 * Ew, gap)
    assert abs(start + U0) < 1e-3 * U0
    for t in np.linspace(0, window, 6)[1:]:
        deposited = J * (1 + emission) * t
        now = surface_potential(-U0 + ramp(gap, emission) * t,
                                -eps0 * Ew + deposited, gap)
        largest_change = max(largest_change, abs(now - start))
assert largest_change < 1e-6 * U0


# Drift under other ramps, from the nonlinear charge balance.
# This also holds the sheath current at J, so it doesn't test that assumption.
def sheath_voltage(t, bias_rate):
    bias = -U0 + bias_rate * t
    total = -eps0 * field_quadrature(U0) + J * t

    def imbalance(U):
        return C * (-U - bias) - eps0 * field_quadrature(U) - total
    return brentq(imbalance, 1.0, 3 * U0, xtol=1e-11)


S = ramp()
drift_fixed = J / (C + Cs)
short = 1e-9
drift_fixed_numeric = (U0 - sheath_voltage(short, 0.0)) / short
assert abs(drift_fixed_numeric / drift_fixed - 1) < 1e-3
slow = 0.99 * S
drift_slow = (J + C * slow) / (C + Cs) * window
drift_slow_numeric = U0 - sheath_voltage(window, slow)
# tolerance covers the change of sheath capacitance during the drift
assert abs(drift_slow_numeric / drift_slow - 1) < 5e-3

# Electrons able to climb the sheath, relative to Bohm ion flux
electron_ratio = np.sqrt(M / (2 * np.pi * me)) * np.exp(-U0 / Te)
thermal = np.sqrt(2 * e * Te / me)
x_min = np.sqrt(U0 / Te)
flux = quad(lambda x: x * np.exp(-x * x) / np.sqrt(np.pi),
            x_min, x_min + 4, epsabs=0, epsrel=1e-9)[0] * thermal
assert abs(flux / np.sqrt(e * Te / M) / electron_ratio - 1) < 1e-6
assert electron_ratio < 1e-6

# Size of the remaining effects
wafer_voltage = -S * window
wafer_field = wafer_voltage / d
leak_fraction = wafer_voltage / (resistivity * d * J)
gap_voltage = J * gap_example / eps0 * window
rim_fraction = 1 - (1 - d / radius)**2
pressure = pressure_mtorr * 1e-3 * const.torr
free_path = const.k * gas_temperature / (pressure * cross_section)
area = np.pi * radius**2
assert 145e6 < -S < 155e6
assert wafer_field < 0.1 * breakdown and leak_fraction < 1e-6
assert free_path > s

print("INPUTS")
print(f"ion current density: {J * 0.1:.2f} mA/cm2")
print(f"wafer thickness: {d * 1e3:.2f} mm")
print(f"relative permittivity (rough): {k:.2f}")
print(f"sheath voltage U: {U0:.0f} V")
print(f"electron temperature: {Te:.1f} eV")
print(f"N+ mass: {M / const.atomic_mass:.3f} u")
print(f"ramp window: {window * 1e6:.1f} us")
print(f"wafer diameter: {2 * radius * 1e3:.0f} mm")
print("MAIN RESULT")
print(f"wafer capacitance per area: {C * 1e8:.3f} pF/cm2")
print(f"required bias ramp: {S * 1e-6:.1f} V/us")
print(f"same ramp: {S:.3e} V/s")
print(f"bias at start of window: {-U0:.0f} V")
print(f"bias at end of window: {-U0 + S * window:.0f} V")
print(f"voltage across wafer at end: {wafer_voltage:.0f} V")
print(f"charge deposited in window: {J * window * 1e5:.2f} nC/cm2")
print(f"whole-wafer capacitance: {C * area * 1e9:.2f} nF")
print(f"electrode current for wafer: {J * area:.3f} A")
print(f"largest surface change in Poisson test: {largest_change:.1e} V")
print("SHEATH AND DRIFT (ions from rest, no electrons in sheath)")
print(f"sheath thickness: {s * 1e3:.3f} mm")
print(f"sheath field at surface: {Ew * 1e-5:.3f} kV/cm")
print(f"fixed-J sheath capacitance per area: {Cs * 1e8:.3f} pF/cm2")
print(f"ratio Cs/C: {Cs / C:.4f}")
print(f"ion transit time: {transit * 1e9:.1f} ns")
print(f"initial drift with fixed bias, fixed J: {drift_fixed * 1e-6:.1f} V/us")
print(f"that drift in one transit: {drift_fixed * transit:.1f} V")
print(f"drift in window, ramp 1% slow, fixed-J formula: {drift_slow:.2f} V")
print(f"same drift, fixed-J nonlinear balance: {drift_slow_numeric:.2f} V")
print("NEGLECTED EFFECTS")
for value in (3.75, 3.90):
    rate = ramp(permittivity=value) * 1e-6
    print(f"ramp for permittivity {value:.2f}: {rate:.1f} V/us")
print(f"backside gap: {gap_example * 1e6:.0f} um")
print(f"ramp with gap: {ramp(gap=gap_example) * 1e-6:.1f} V/us")
print(f"gap voltage at end of window: {gap_voltage:.1f} V")
print(f"secondary yield (rough): {yield_example:.2f}")
print(f"ramp with emission: {ramp(emission=yield_example) * 1e-6:.1f} V/us")
print(f"electron/ion current ratio: {electron_ratio:.1e}")
print(f"resistivity (rough): {resistivity * 100:.0e} ohm cm")
print(f"leakage/ion current at end: {leak_fraction:.1e}")
print(f"silica field at end: {wafer_field * 1e-8:.4f} MV/cm")
print(f"thin-film breakdown field (rough): {breakdown * 1e-8:.1f} MV/cm")
print(f"area within one wafer thickness of rim (disturbed zone is wider): {rim_fraction * 100:.2f} %")
print(f"gas pressure: {pressure_mtorr:.0f} mTorr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"ion-neutral cross section (rough): {cross_section * 1e4:.0e} cm2")
print(f"ion mean free path: {free_path * 1e3:.1f} mm")
print("done: every assertion held")
```

Printed output:

```
INPUTS
ion current density: 1.00 mA/cm2
wafer thickness: 0.50 mm
relative permittivity (rough): 3.80
sheath voltage U: 100 V
electron temperature: 3.0 eV
N+ mass: 14.007 u
ramp window: 5.0 us
wafer diameter: 200 mm
MAIN RESULT
wafer capacitance per area: 6.729 pF/cm2
required bias ramp: -148.6 V/us
same ramp: -1.486e+08 V/s
bias at start of window: -100 V
bias at end of window: -843 V
voltage across wafer at end: 743 V
charge deposited in window: 5.00 nC/cm2
whole-wafer capacitance: 2.11 nF
electrode current for wafer: 0.314 A
largest surface change in Poisson test: 4.2e-12 V
SHEATH AND DRIFT (ions from rest, no electrons in sheath)
sheath thickness: 1.209 mm
sheath field at surface: 1.103 kV/cm
fixed-J sheath capacitance per area: 0.244 pF/cm2
ratio Cs/C: 0.0363
ion transit time: 97.7 ns
initial drift with fixed bias, fixed J: 143.4 V/us
that drift in one transit: 14.0 V
drift in window, ramp 1% slow, fixed-J formula: 7.17 V
same drift, fixed-J nonlinear balance: 7.16 V
NEGLECTED EFFECTS
ramp for permittivity 3.75: -150.6 V/us
ramp for permittivity 3.90: -144.8 V/us
backside gap: 10 um
ramp with gap: -159.9 V/us
gap voltage at end of window: 56.5 V
secondary yield (rough): 0.10
ramp with emission: -163.5 V/us
electron/ion current ratio: 2.1e-13
resistivity (rough): 1e+16 ohm cm
leakage/ion current at end: 1.5e-09
silica field at end: 0.0149 MV/cm
thin-film breakdown field (rough): 5.0 MV/cm
area within one wafer thickness of rim (disturbed zone is wider): 1.00 %
gas pressure: 10 mTorr
gas temperature: 300 K
ion-neutral cross section (rough): 5e-15 cm2
ion mean free path: 6.2 mm
done: every assertion held
```
